# Worked problem: interface traps stretch out the gate sweep

## Problem

An unannealed Si(111)/SiO₂ capacitor on p-type silicon is modelled with a uniform density of interface traps across the band gap.

| Quantity | Value |
|---|---|
| Temperature $T$ | 300 K |
| Trap density $D_{it}$ | 10¹² cm⁻² eV⁻¹ |
| Oxide thickness $t_{ox}$ | 10 nm |
| Acceptor density $N_A$ | 10¹⁶ cm⁻³ |
| Relative permittivity of the oxide $\kappa_{ox}$ | 3.9 (assumed) |
| Intrinsic carrier density $n_i$ | 10¹⁰ cm⁻³ (assumed) |
| Relative permittivity of silicon $\kappa_s$ | 11.7 (compiled value, Ioffe Institute) |
| Band gap of silicon $E_g$ | 1.12 eV (compiled value, Wing 2021) |

1. What gate voltage sweep takes the surface from flat band to threshold, with and without the traps?
2. What is $d\psi_s/dV_G$ when the surface is intrinsic?
3. How do the answers change if all traps are donors instead of acceptors?

**Conventions.** $q>0$ is the elementary charge. The band bending $\psi_s$ is positive when the bands bend down at the surface. Charges and capacitances are per area. Threshold means $\psi_s=2\phi_F$, where $q\phi_F$ is the height of the intrinsic level above the Fermi level in the bulk.

**Premises.** The acceptors are fully ionized, and carriers obey Boltzmann statistics. The intrinsic level is assumed to lie at midgap. The sweep is slow enough for the traps to stay in equilibrium with the silicon. The semiconductor charge is that of a depletion layer. Fixed oxide charge $Q_f$ sits at the interface.

## Solution

### Gate voltage relation

The gate voltage is the sum of the work function difference $\phi_{ms}$, the band bending and the oxide drop. Charge neutrality makes the gate charge $-(Q_s+Q_f+Q_{it})$, so

$$V_G=\phi_{ms}+\psi_s-\frac{Q_s+Q_f+Q_{it}(\psi_s)}{C_{ox}}.$$

At flat band $\psi_s=0$ and $Q_s=0$, which gives $V_{FB}=\phi_{ms}-[Q_f+Q_{it}(0)]/C_{ox}$. Subtracting,

$$V_G=V_{FB}+\psi_s-\frac{Q_s}{C_{ox}}-\frac{Q_{it}(\psi_s)-Q_{it}(0)}{C_{ox}}.$$

### Trap charge

Measure the trap energy $E$ from the intrinsic level at the surface. The Fermi level then lies at $q(\psi_s-\phi_F)$, and the occupancy is

$$f=\frac{1}{1+\exp\{[E-q(\psi_s-\phi_F)]/k_BT\}},\qquad \frac{\partial f}{\partial\psi_s}=-q\frac{\partial f}{\partial E}.$$

Each captured electron adds $-q$. Hence

$$C_{it}\equiv-\frac{dQ_{it}}{d\psi_s}=q^2\int D_{it}\left(-\frac{\partial f}{\partial E}\right)dE.$$

For uniform $D_{it}$ the integral is $D_{it}$ times the difference in $f$ between the two band edges:

$$\frac{\sinh(E_g/2k_BT)}{\cosh(E_g/2k_BT)+\cosh[q(\psi_s-\phi_F)/k_BT]}.$$

This factor is smallest at the ends of the sweep, where it equals 0.9996 for the data above. Setting it to 1 gives $C_{it}=q^2D_{it}$.

### Semiconductor charge

With $\varepsilon_s=\kappa_s\varepsilon_0$, a depletion layer of width $w$ has $\psi_s=qN_Aw^2/2\varepsilon_s$ and $Q_s=-qN_Aw$. Eliminating $w$,

$$Q_s=-\sqrt{2\varepsilon_sqN_A\psi_s},\qquad C_s\equiv-\frac{dQ_s}{d\psi_s}=\sqrt{\frac{\varepsilon_sqN_A}{2\psi_s}}.$$

### Working formulas

Differentiating the gate voltage relation and inverting gives

$$\frac{d\psi_s}{dV_G}=\frac{C_{ox}}{C_{ox}+C_s+C_{it}}.$$

Setting $\psi_s=2\phi_F$ in the relation itself gives

$$V_T-V_{FB}=2\phi_F+\frac{\sqrt{4\varepsilon_sqN_A\phi_F}}{C_{ox}}+\frac{q^2D_{it}\,2\phi_F}{C_{ox}}.$$

The last term is the stretch-out.

### Part 1: the sweep

- $\phi_F=(k_BT/q)\ln(N_A/n_i)$ = 0.357 V
- $C_{ox}=\kappa_{ox}\varepsilon_0/t_{ox}$ = 0.00345 F/m²
- $C_{it}=q^2D_{it}$ = 0.00160 F/m²; here $D_{it}$ must be converted to m⁻² J⁻¹
- $|Q_s(2\phi_F)|$ = 4.87 × 10⁻⁴ C/m²

The three terms are:

- band bending: 0.714 V
- depletion charge: 0.141 V
- traps: 0.331 V

**The sweep is 0.855 V without traps and 1.19 V with them.**

### Part 2: the slope

The surface is intrinsic at $\psi_s=\phi_F$, where $C_s$ = 4.82 × 10⁻⁴ F/m². **The slope $d\psi_s/dV_G$ is 0.624 V/V with traps**, and 0.878 V/V without them.

### Part 3: donors or acceptors

A donor is positive when empty and neutral when filled. An acceptor is neutral when empty and negative when filled. Thus

$$Q_{it}^{don}=q\int D_{it}(1-f)\,dE,\qquad Q_{it}^{acc}=-q\int D_{it}f\,dE.$$

The two differ by $qD_{it}E_g$, which does not depend on $\psi_s$. **The sweep and the slope are therefore the same for both types.**

The flat-band voltage does depend on the type. For equal $\phi_{ms}$ and $Q_f$,

$$V_{FB}^{acc}-V_{FB}^{don}=\frac{qD_{it}E_g}{C_{ox}},$$

which is 0.520 V. The threshold voltage shifts by the same amount.